# Local parabolic constants from noisy thermogravimetry through a rate change: test program

```python
# Result under test: for scale growth dt/dx = 1/klin + 2x/k, time is locally a
# quadratic in recorded mass gain m, t = A + B m + C m^2, and k = 1/C. With noise
# in m, the moments of the residual with 1, t, t^2 give C without the bias of
# ordinary least squares. A change of k is found by intersecting two quadratics.
# Symbols: x = true oxygen uptake in the scale (mg/cm2), m = x - x_hidden,
# k = parabolic constant (mg2 cm-4 h-1), t = time (h), sigma = noise in m.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.signal import lfilter

rng = np.random.default_rng(20)


def grow(times, segments, start, klin=np.inf):
    """Integrate the rate law; segments are (begin, end, k as function of t)."""
    uptake = np.empty_like(times)
    value = start
    for begin, end, k_of_t in segments:
        inside = (times >= begin) & (times < end)
        sol = solve_ivp(
            lambda t, y: [1 / (1 / klin + 2 * y[0] / k_of_t(t))],
            (begin, end), [value], method="DOP853", rtol=1e-11, atol=1e-12,
            t_eval=np.append(times[inside], end))
        uptake[inside] = sol.y[0, :-1]
        value = sol.y[0, -1]
    return uptake


def local_fit(time, mass, use_time=True):
    """Return (A, B, C) and standard error of C; use_time=False is plain OLS."""
    t0, ts = time.mean(), np.ptp(time) / 2
    m0, ms = mass.mean(), np.ptp(mass) / 2
    y, z = (time - t0) / ts, (mass - m0) / ms
    phi = np.column_stack([np.ones_like(z), z, z * z])
    ins = np.column_stack([np.ones_like(y), y, y * y]) if use_time else phi
    inverse = np.linalg.inv(ins.T @ phi)
    theta = inverse @ (ins.T @ y)
    weighted = ins * (y - phi @ theta)[:, None]
    cov = inverse @ (weighted.T @ weighted) @ inverse.T
    c = theta[2] * ts / ms**2
    slope = theta[1] * ts / ms
    coef = (t0 + ts * theta[0] - slope * m0 + c * m0**2, slope - 2 * c * m0, c)
    return coef, np.sqrt(cov[2, 2]) * ts / ms**2


WIDTH = 1.5  # window width in sqrt(h)


def scan(time, mass):
    """Local fits in windows of equal width in sqrt(time)."""
    rows = []
    for s in np.arange(0, np.sqrt(time[-1]) - WIDTH + 0.01, 0.25):
        a, b = np.searchsorted(time, [s**2, (s + WIDTH)**2])
        coef, err = local_fit(time[a:b], mass[a:b])
        rows.append((time[a], time[b - 1], coef[2], err))
    return np.array(rows)


def contrast(rows):
    middle = np.median(rows[:, 2])
    return np.abs(rows[:, 2] - middle) / abs(middle)


def find_change(time, mass):
    """Coarse location from the scan, then intersection of two quadratics."""
    rows = scan(time, mass)
    peak = np.argmax(contrast(rows))
    coarse = change = rows[peak, :2].mean()
    for guard in (0.75, 0.25, 0.25):
        lo, hi = np.searchsorted(time, [(np.sqrt(change) - guard)**2,
                                        (np.sqrt(change) + guard)**2])
        early, err1 = local_fit(time[:lo], mass[:lo])
        late, err2 = local_fit(time[hi:], mass[hi:])
        roots = np.roots(np.subtract(late, early)[::-1])
        root = roots[np.argmin(np.abs(roots - mass[lo:hi].mean()))].real
        change = early[0] + early[1] * root + early[2] * root**2
    k1, k2 = 1 / early[2], 1 / late[2]
    return k1, k2, change, err1 * k1**2, err2 * k2**2, coarse


# ---- example parameters (rough regime of Ni growing NiO in oxygen)
T1, T2, Q = 1273.0, 1223.0, 200e3
K1 = 0.36
TC, TEND, SIGMA, HIDDEN = 20.0, 60.0, 0.002, 0.20


def k_at(temp):
    return K1 * np.exp(-Q / constants.R * (1 / temp - 1 / T1))


K2 = k_at(T2)
TO_G = 1e-6 / 3600
time = (np.arange(3600) + 0.5) / 60
steps = [(0, TC, lambda t: K1), (TC, TEND, lambda t: K2)]
x = grow(time, steps, HIDDEN)
clean = x - HIDDEN
xc = np.sqrt(HIDDEN**2 + K1 * TC)
print(f"k1 true {K1:.4f} mg2 cm-4 h-1 = {K1*TO_G:.3e} g2 cm-4 s-1")
print(f"k2 true {K2:.4f} mg2 cm-4 h-1 = {K2*TO_G:.3e} g2 cm-4 s-1")
print(f"T1 {T1:.0f} K, T2 {T2:.0f} K, Q {Q/1e3:.0f} kJ/mol, step at {TC:.1f} h")
print(f"noise {SIGMA} mg/cm2, hidden oxide {HIDDEN:.2f} mg/cm2, N {time.size}")
print(f"true uptake at step {xc:.3f}, at end {x[-1]:.3f} mg/cm2")

# ---- offsets and a linear resistance leave k untouched
klin = 0.5
slow = grow(time, [(0, TEND, lambda t: K1)], HIDDEN, klin) - HIDDEN
coef, _ = local_fit(time, slow)
assert abs(1 / coef[2] / K1 - 1) < 1e-5
assert abs(coef[1] / (1 / klin + 2 * HIDDEN / K1) - 1) < 1e-4
print(f"with klin {klin} mg cm-2 h-1: k {1/coef[2]:.5f}, B {coef[1]:.4f} h cm2/mg")

# ---- one noisy run: local constants
mass = clean + SIGMA * rng.standard_normal(time.size)
rows = scan(time, mass)
print("window (h), local k, standard error (mg2 cm-4 h-1), content")
for i, (a, b, c, err) in enumerate(rows):
    mixed = a < TC < b
    if not mixed:
        truth = K1 if b <= TC else K2
        assert abs(c - 1 / truth) < 4.5 * err
    if i % 3 == 0:
        label = "contains step" if mixed else "one k"
        print(f"  {a:5.2f} to {b:5.2f}: {1/c:.4f} +- {err/c**2:.4f} {label}")
peak = np.argmax(contrast(rows))
assert rows[peak, 0] < TC < rows[peak, 1] and 0 < 1 / rows[peak, 2] < K2 / 2
print(f"false minimum: k {1/rows[peak,2]:.4f} mg2 cm-4 h-1, window "
      f"{rows[peak,0]:.2f} to {rows[peak,1]:.2f} h")
control = grow(time, [(0, TEND, lambda t: K1)], HIDDEN) - HIDDEN
control = control + SIGMA * rng.standard_normal(time.size)
c_step, c_null = contrast(rows).max(), contrast(scan(time, control)).max()
assert c_step > 1 and c_null < 0.2
print(f"largest relative departure of C: step {c_step:.2f}, control {c_null:.3f}")
one = find_change(time, mass)
print(f"this run: k1 {one[0]:.4f} +- {one[3]:.4f}, k2 {one[1]:.4f} +- {one[4]:.4f}")
print(f"this run: change time coarse {one[5]:.2f} h, refined {one[2]:.3f} h")
late = time > TC
usual = np.polyfit(time[late], mass[late]**2, 1)[0]
assert abs(usual / K2 - np.mean(clean[late] / x[late])) < 0.01
print(f"slope of m^2 against t after step {usual:.4f} mg2 cm-4 h-1 "
      f"({100*(usual/K2-1):.1f} %)")

# ---- repeated noisy runs: bias, scatter and reported errors
runs = np.array([find_change(time, clean + SIGMA * rng.standard_normal(time.size))
                 for _ in range(300)])
mean, sd = runs.mean(axis=0), runs.std(axis=0, ddof=1)
for j, truth in enumerate((K1, K2, TC)):
    assert abs(mean[j] - truth) < 4 * sd[j] / np.sqrt(len(runs))
assert abs(mean[3] / sd[0] - 1) < 0.2 and abs(mean[4] / sd[1] - 1) < 0.2
print(f"300 runs: k1 mean {mean[0]:.5f} sd {sd[0]:.5f}, reported {mean[3]:.5f}")
print(f"300 runs: k2 mean {mean[1]:.5f} sd {sd[1]:.5f}, reported {mean[4]:.5f}")
print(f"300 runs: change time mean {mean[2]:.4f} h, sd {sd[2]:.4f} h")

# ---- bias of least squares and scatter in a narrow window
h, centre, noise, n = 0.3, 1.8, 0.009, 2000
frac = (np.arange(n) + 0.5) / n
edges = np.array([centre - h, centre + h])
t_even = (edges[0]**2 + frac * (edges[1]**2 - edges[0]**2)) / K1
x_even_t = np.sqrt(K1 * t_even)
x_even = edges[0] + 2 * h * frac
ols_t, ols_x, inst = [], [], []
for _ in range(2000):
    e = noise * rng.standard_normal(n)
    ols_t.append(K1 * local_fit(t_even, x_even_t + e, False)[0][2])
    ols_x.append(K1 * local_fit(x_even**2 / K1, x_even + e, False)[0][2])
    inst.append(K1 * local_fit(t_even, x_even_t + e)[0][2])
r2 = (noise / h)**2
f_t, f_x = (1 - np.mean(ols_t)) / r2, (1 - np.mean(ols_x)) / r2
assert abs(f_t / 24 - 1) < 0.15 and abs(f_x / 15 - 1) < 0.2
assert abs(np.mean(inst) - 1) < 0.003
rule = np.sqrt(45) * noise * centre / (h**2 * np.sqrt(n))
assert abs(np.std(inst) / rule - 1) < 0.1
print(f"bias test: h {h}, x {centre}, sigma {noise} mg/cm2, N {n}")
print(f"OLS bias factor: even in time {f_t:.1f}, even in mass {f_x:.1f}")
print(f"mean C*k: OLS {np.mean(ols_t):.4f}, time instruments {np.mean(inst):.4f}")
print(f"relative scatter: runs {np.std(inst):.4f}, rule {rule:.4f}")
rho = 0.8
red = []
for _ in range(1000):
    e = lfilter([np.sqrt(1 - rho**2)], [1, -rho], rng.standard_normal(n + 100))
    red.append(K1 * local_fit(t_even, x_even_t + noise * e[100:])[0][2])
inflate = np.std(red) / np.std(inst)
assert abs(inflate / np.sqrt((1 + rho) / (1 - rho)) - 1) < 0.1
print(f"correlated noise, rho {rho}: scatter times {inflate:.2f}")
last = (time >= rows[-1, 0]) & (time <= rows[-1, 1])
h_last = np.ptp(clean[last]) / 2
print(f"last window: h {h_last:.3f} mg/cm2, OLS bias of k "
      f"{2400*(SIGMA/h_last)**2:.2f} %")

# ---- window centred on a rate step, both signs
xs = np.linspace(xc - h, xc + h, 4001)
for ka, kb, name in ((K1, K2, "slowdown"), (K2, K1, "speed-up")):
    ts = np.where(xs < xc, (xs**2 - xc**2) / ka, (xs**2 - xc**2) / kb)
    got = local_fit(ts, xs, False)[0][2]
    want = (1/ka + 1/kb) / 2 + 15/16 * xc / h * (1/kb - 1/ka)
    assert abs(got / want - 1) < 0.005
    print(f"centred step, h {h} mg/cm2, {name}: k {1/got:.4f}, formula {1/want:.4f}")


# ---- systematic effects on noise-free curves
def probe(curve, middle, half=1.5):
    near = np.abs(time - middle) < half
    return 1 / local_fit(time[near], curve[near])[0][2]


tau, t_see = 100.0, 10.0
aging = grow(time, [(0, TEND, lambda t: K1 / (1 + t / tau))], HIDDEN)
k_now = K1 / (1 + t_see / tau)
x_now = np.interp(t_see, time, aging)
exponent = -1 / (tau + t_see) * 2 * x_now**2 / k_now
got = probe(aging, t_see, 0.5)
assert abs(got / (k_now / (1 - exponent)) - 1) < 2e-3
print(f"k = k1/(1+t/{tau:.0f} h) at {t_see:.0f} h: true {k_now:.4f}, local {got:.4f}, "
      f"dlnk/dlnx {exponent:.3f}")

sides = np.array([2.0, 1.0, 0.1])  # coupon edges, cm
volume = sides.prod()
area = 2 * (sides[0]*sides[1] + sides[1]*sides[2] + sides[2]*sides[0])
t_late = 50.0
x_late = np.interp(t_late, time, x)
drift = 1e-3 / area  # 1 microgram per hour
got = probe(clean + drift * time, t_late) / K2
assert abs(got - (1 + drift * 2 * x_late / K2)**3) < 1e-3
print(f"coupon area {area:.2f} cm2; drift 1 ug/h at {t_late:.0f} h: k {100*(got-1):+.2f} %")

M_NI, M_O, RHO_NI, RHO_NIO = 58.69, 16.00, 8.9, 6.67
recession = 1e-3 * M_NI / M_O / RHO_NI  # cm of metal per mg/cm2 of oxygen
shrink = 8 * sides.sum() * recession / area
got = probe(x - shrink * x**2 / 2, t_late) / K2
assert abs(got - (1 - shrink * x_late)**3) < 5e-4
print(f"growth taken as proportional to metal area, loss at {t_late:.0f} h {100*shrink*x_late:.2f} %: k {100*(got-1):+.2f} %")

gas = constants.atm * 0.032 / constants.R * 1e-3  # g K/cm3, oxygen at 1 atm
offset = -gas * (1 / T2 - 1 / T1) * volume / area * 1e3
moved = find_change(time, clean + offset * (time > TC))[2] - TC
want = offset / ((K1 - K2) / (2 * xc))
assert abs(moved / want - 1) < 0.05
print(f"buoyancy step {offset:.5f} mg/cm2 moves change time {60*moved:.2f} min")

ramp = (T1 - T2) / 600  # h, at 10 K/min


def k_ramp(t):
    return k_at(T1 - 600 * (t - TC))


ramped = grow(time, [steps[0], (TC, TC + ramp, k_ramp),
                     (TC + ramp, TEND, lambda t: K2)], HIDDEN) - HIDDEN
delay = find_change(time, ramped)[2] - TC
want = quad(lambda t: k_ramp(t) - K2, TC, TC + ramp)[0] / (K1 - K2)
assert abs(delay - want) < 1e-3
print(f"ramp of {60*ramp:.1f} min delays change time {60*delay:.2f} min")

thick = x[-1] * 1e-3 * (M_NI + M_O) / M_O / RHO_NIO * 1e4
defect = 1e-4  # rough vacancy fraction in NiO
relax = 2 * defect * xc**2 / (np.pi**2 * K2) * 3600
print(f"final NiO thickness {thick:.1f} um")
print(f"defect profile relaxation {relax:.1f} s (vacancy fraction {defect:.0e})")
print("no test failed")
```

It prints:

```
k1 true 0.3600 mg2 cm-4 h-1 = 1.000e-10 g2 cm-4 s-1
k2 true 0.1663 mg2 cm-4 h-1 = 4.618e-11 g2 cm-4 s-1
T1 1273 K, T2 1223 K, Q 200 kJ/mol, step at 20.0 h
noise 0.002 mg/cm2, hidden oxide 0.20 mg/cm2, N 3600
true uptake at step 2.691, at end 3.727 mg/cm2
with klin 0.5 mg cm-2 h-1: k 0.36000, B 3.1111 h cm2/mg
window (h), local k, standard error (mg2 cm-4 h-1), content
   0.01 to  2.24: 0.3602 +- 0.0027 one k
   0.57 to  5.06: 0.3587 +- 0.0019 one k
   2.26 to  8.99: 0.3565 +- 0.0019 one k
   5.08 to 14.06: 0.3593 +- 0.0020 one k
   9.01 to 20.24: 0.3529 +- 0.0027 contains step
  14.07 to 27.56: 0.0351 +- 0.0005 contains step
  20.26 to 35.99: 0.1643 +- 0.0039 one k
  27.57 to 45.56: 0.1590 +- 0.0033 one k
  36.01 to 56.24: 0.1704 +- 0.0035 one k
false minimum: k 0.0323 mg2 cm-4 h-1, window 16.01 to 30.24 h
largest relative departure of C: step 6.23, control 0.013
this run: k1 0.3596 +- 0.0003, k2 0.1664 +- 0.0007
this run: change time coarse 23.12 h, refined 20.006 h
slope of m^2 against t after step 0.1560 mg2 cm-4 h-1 (-6.2 %)
300 runs: k1 mean 0.36000 sd 0.00026, reported 0.00026
300 runs: k2 mean 0.16633 sd 0.00072, reported 0.00067
300 runs: change time mean 20.0001 h, sd 0.0076 h
bias test: h 0.3, x 1.8, sigma 0.009 mg/cm2, N 2000
OLS bias factor: even in time 23.6, even in mass 14.6
mean C*k: OLS 0.9788, time instruments 1.0002
relative scatter: runs 0.0279, rule 0.0270
correlated noise, rho 0.8: scatter times 3.16
last window: h 0.250 mg/cm2, OLS bias of k 0.15 %
centred step, h 0.3 mg/cm2, slowdown: k 0.0316, formula 0.0316
centred step, h 0.3 mg/cm2, speed-up: k -0.0438, formula -0.0438
k = k1/(1+t/100 h) at 10 h: true 0.3273, local 0.2744, dlnk/dlnx -0.193
coupon area 4.60 cm2; drift 1 ug/h at 50 h: k +2.77 %
growth taken as proportional to metal area, loss at 50 h 0.78 %: k -2.31 %
buoyancy step -0.00054 mg/cm2 moves change time -0.91 min
ramp of 5.0 min delays change time 2.21 min
final NiO thickness 26.1 um
defect profile relaxation 3.2 s (vacancy fraction 1e-04)
no test failed
```
